# A thermally activated capacitance step from dopant freeze-out alone

Consider a diode made of a depleted layer of width $W$ and a neutral bulk, with total thickness $L$, permittivity $\varepsilon$ and bulk conductivity $\sigma$. If carriers and dopants otherwise respond without delay, the only rate that can be formed from these quantities is $\sigma/\varepsilon$. A characteristic angular frequency must therefore have the form

$$\omega_0=\frac{\sigma}{\varepsilon}\,F\!\left(\frac WL\right).$$

For $W\ll L$ the bulk resistance of a unit area is proportional to $L/\sigma$, and its depletion capacitance to $\varepsilon/W$. The inverse of their product gives $F=W/L$. No trap parameter enters. If $\sigma$ is thermally activated because dopants freeze out, so is $\omega_0$. In admittance spectroscopy this cutoff appears as a capacitance step that moves with temperature, as a trap step would.

## A diode with no deep trap

Take a p-type Schottky diode with uniform current, an ohmic back contact and a front contact that blocks holes. Both contacts cover the whole face. The dopants are acceptors, $N_A=10^{17}\ \mathrm{cm^{-3}}$, with energy $E_A=0.20$ eV above the valence band and degeneracy $g=4$. Shallow donors, $N_D=10^{16}\ \mathrm{cm^{-3}}$, compensate some of them. There is no other level.

The thickness is 300 µm, the area 1 mm², the relative permittivity 9.7 and the hole mass $m_e$. The mobility is $\mu=100(300\ \mathrm K/T)^2$ cm²/Vs, the contact barrier 1.5 eV and the reverse bias 1 V.

At 170 K, $kT=14.65$ meV and the valence-band density of states is $N_v=1.07\times10^{19}\ \mathrm{cm^{-3}}$. The hole density at which half the acceptors are ionized is

$$p_1=\frac{N_v}{g}e^{-E_A/kT}=3.15\times10^{12}\ \mathrm{cm^{-3}} .$$

Neutrality, solved below, gives a bulk hole density $p=2.83\times10^{13}\ \mathrm{cm^{-3}}$, far below $N_A-N_D$. With $\mu=311$ cm²/Vs,

$$\sigma=q\mu p=1.41\times10^{-3}\ \mathrm{S/cm},\qquad \frac{\sigma}{\varepsilon}=1.64\times10^9\ \mathrm{s^{-1}} .$$

The depletion width is 164.6 nm, so $W/L=5.49\times10^{-4}$ and

$$\omega_0=(1.64\times10^9)(5.49\times10^{-4})=9.0\times10^5\ \mathrm{s^{-1}},\qquad \frac{\omega_0}{2\pi}=143\ \mathrm{kHz}.$$

The same result follows from the bulk resistance, 2126 Ω, and the depletion capacitance, 522 pF, whose product is 1.11 µs.

A numerical solution of the transport equations assumes neither a sharp depletion edge nor an equivalent circuit. It solves the nonlinear Poisson equation, then the linearized Poisson, hole-continuity and acceptor-occupation equations. With an acceptor capture cross-section of $10^{-13}$ cm² it places the half-height of the step at 141 kHz. The capacitance falls from 522 pF to 0.286 pF. At a fixed 100 kHz it rises from 0.65 pF at 130 K to 348 pF at 170 K and 522 pF at 220 K.

Now read these data as if a trap were present. The step frequency is 2.41 kHz at 130 K and 557 kHz at 190 K. A trap's emission rate is usually plotted as $\ln(\omega/T^2)$ against $1/kT$, because thermal velocity times $N_v$ grows as $T^2$. The two end points give

$$E_{\rm app}=\frac{\ln(557/2.41)-2\ln(190/130)}{(89.3-61.1)\ \mathrm{eV^{-1}}}=\frac{5.44-0.76}{28.2}\ \mathrm{eV}=0.166\ \mathrm{eV}.$$

A fit to five temperatures gives the same value. For a trap of unit degeneracy the loss peak lies at $\omega=1.98\,e$, with emission rate $e=\sigma_t v_{\rm th}N_ve^{-E/kT}$; the factor 1.98 is derived below. The fitted intercept then yields a "capture cross-section" $\sigma_t=4\times10^{-16}$ cm². Taken alone, these numbers could be read as those of a trap, yet the model contains no level besides the dopants. The apparent cross-section is set by mobility, permittivity, geometry and the dopant statistics, including compensation and degeneracy.

## The general statement

In a uniform, nondegenerate p-type diode with one acceptor species, fast acceptor charge exchange and a sharp depletion edge, the step lies at

$$\boxed{\omega_0=\frac{q\mu p}{\varepsilon}\frac WL}$$

The capacitance per area falls from $\varepsilon/W$ to $\varepsilon/L$. An activated step is therefore not sufficient evidence for a deep trap. This does not exclude traps: it means that the bulk cutoff must be ruled out first. The activation here comes from a real level, the dopant itself, but through the bulk conductivity.

### Freeze-out

The ionized acceptor density is $N_Ap_1/(p_1+p)$. Neutrality requires $p+N_D=N_Ap_1/(p_1+p)$. Multiplying by $p_1+p$ and collecting the terms in $p_1$ gives

$$p(p+N_D)=p_1(N_A-N_D-p).$$

Take the logarithm and differentiate at fixed $N_A$ and $N_D$:

$$d\ln p\left[1+\frac{p}{p+N_D}+\frac{p}{N_A-N_D-p}\right]=d\ln p_1 .$$

The sensitivity $s=d\ln p/d\ln p_1$ is the inverse of the bracket. For $p\ll N_D$ and $p\ll N_A-N_D$, $s\to1$. For $N_D\ll p\ll N_A$, $s\to1/2$.

### Depletion width

Freeze-out in the bulk does not leave the depletion region un-ionized in steady state. There the hole density is tiny, so a hole emitted by an acceptor is not replaced by capture, and the acceptors are negative.

Let $\phi$ be the potential relative to the bulk, with $\phi=V_s$ at the contact. The local hole density is $p_\phi=pe^{-q\phi/kT}$. Poisson's equation is

$$\phi''=\frac q\varepsilon S,\qquad S=\frac{N_Ap_1}{p_1+p_\phi}-N_D-p_\phi .$$

Multiply by $\phi'$ and integrate from the bulk, where $\phi'=0$, to the contact. With contact field $\mathcal E$,

$$\frac{\mathcal E^2}{2}=\frac q\varepsilon\int_0^{V_s}S\,d\phi .$$

Write $p_1/(p_1+p_\phi)=1-p_\phi/(p_1+p_\phi)$ and use $d\phi=-(kT/q)\,dp_\phi/p_\phi$. Since $p_\phi$ is negligible at the contact, the integral equals $NV_{\rm eff}$, where $N=N_A-N_D$ and

$$V_{\rm eff}=V_s-\frac{kT}{qN}\left[N_A\ln\!\left(1+\frac p{p_1}\right)+p\right].$$

Thus $\mathcal E^2=2qNV_{\rm eff}/\varepsilon$. At fixed temperature $dV_{\rm eff}=dV_s$, so the static capacitance per area is $\varepsilon\,d\mathcal E/dV_s=qN/\mathcal E$. Setting this equal to $\varepsilon/W$ gives

$$W=\frac{\varepsilon\mathcal E}{qN}=\sqrt{\frac{2\varepsilon V_{\rm eff}}{qN}} .$$

In the example, $V_s=2.5\ \mathrm V-(kT/q)\ln(N_v/p)=2.312$ V. The bracket lowers this to $V_{\rm eff}=2.274$ V, which gives the 164.6 nm used above.

### Capacitance step

Per unit area, the depletion layer has capacitance $C_d=\varepsilon/W$. It is in series with the bulk, which has $G_b=\sigma/(L-W)$ in parallel with $C_b=\varepsilon/(L-W)$. With time dependence $e^{i\omega t}$, the series admittance is

$$Y=\frac{i\omega C_d(G_b+i\omega C_b)}{G_b+i\omega(C_d+C_b)} .$$

The two capacitances add to

$$C_d+C_b=\varepsilon\left(\frac1W+\frac1{L-W}\right)=\frac{\varepsilon L}{W(L-W)} .$$

Hence $\omega_0=G_b/(C_d+C_b)=\sigma W/(\varepsilon L)$ for any $W<L$ within this sharp-edge circuit. The real edge has a finite width, which matters once $L-W$ is small: even with fast acceptor exchange, the transport equations at 170 K put the half-height at 0.99, 0.91 and 0.72 of $\omega_0$ for $W/L=0.016$, 0.16 and 0.5. Also $C_h=C_dC_b/(C_d+C_b)=\varepsilon/L$. Dividing numerator and denominator of $Y/i\omega$ by $G_b$ gives

$$\frac{Y}{i\omega}=\frac{C_d+i\omega C_h/\omega_0}{1+i\omega/\omega_0}=C_h+\frac{C_d-C_h}{1+i\omega/\omega_0}.$$

Since $Y=G+i\omega C$, the left side is $C-iG/\omega$. Therefore

$$C=C_h+\frac{C_d-C_h}{1+(\omega/\omega_0)^2},\qquad \frac G\omega=(C_d-C_h)\frac{\omega/\omega_0}{1+(\omega/\omega_0)^2}.$$

The loss $G/\omega$ peaks at $\omega_0$ with half the step height. The numerical solution gives 0.499 at its half-step frequency.

### Apparent energy

For small changes of temperature, $d\ln T/d(-1/kT)=kT$. Since $p_1\propto T^{3/2}e^{-E_A/kT}$, its logarithmic slope is $E_A+\tfrac32kT$. A mobility proportional to $T^{-m}$ contributes $-mkT$, and division by $T^2$ contributes $-2kT$. Neglecting the small change of $W$,

$$E_{\rm app}=s\left(E_A+\tfrac32kT\right)-(m+2)kT .$$

At the mean inverse temperature of the five points, $kT=13.5$ meV, $s=0.999$ and $m=2$. The result is 0.166 eV, in agreement with the fit. The difference from 0.20 eV is a consequence of the prefactors, not a second level.

Reducing the donors to $10^{12}\ \mathrm{cm^{-3}}$, with all else fixed, gives $s=0.500$ and a predicted 0.056 eV. The numerical fit gives 0.058 eV when acceptor exchange is made fast. With the original capture cross-section it gives 0.072 eV, so in this weakly compensated case slow exchange also alters the slope. One dopant can thus produce quite different apparent energies.

## What a real trap does differently

Let a small density $N_t$ of hole traps have capture coefficient $c$ and emission rate $e=cp_t$. The density $n$ of traps without a hole obeys

$$\dot n=e(N_t-n)-cp_\phi n .$$

In steady state $n=N_tp_t/(p_t+p_\phi)$. Linearizing gives

$$\delta n=-\frac{cn\,\delta p_\phi}{i\omega+e+cp_\phi}.$$

If the bulk conducts well, the hole quasi-Fermi level follows the bulk and $\delta p_\phi=-p_\phi q\,\delta\phi/kT$. With $y=p_\phi/p_t$ and $\Omega=\omega/e$,

$$\delta n=N_t\frac{q\,\delta\phi}{kT}\frac{y}{(1+y)(1+y+i\Omega)} .$$

The traps respond where their level crosses the quasi-Fermi level. Treat the field and $\delta\phi$ as constant over this narrow region. Position is then proportional to $\ln y$, and the response, normalized below to one at $\Omega=0$, is

$$\int_0^\infty\frac{dy}{(1+y)(1+y+i\Omega)}=\frac{\ln(1+i\Omega)}{i\Omega}
=\frac{\arctan\Omega}{\Omega}-i\frac{\ln(1+\Omega^2)}{2\Omega}.$$

The integral follows from partial fractions. The loss term peaks at $\Omega=1.98$ with 0.402 of the step height, against 0.5 for the bulk cutoff. The trap peak is also broader: its full width at half height is 1.46 decades of frequency, against 1.14 for the bulk cutoff. Good data can show this difference, but noise or a spread of trap energies can obscure it.

Geometry separates the two mechanisms more clearly. As a control, a trap at 0.50 eV with density $5\times10^{15}\ \mathrm{cm^{-3}}$ and cross-section $10^{-15}$ cm² was added at 300 K, where the bulk cutoff lies at 17 MHz. The frequency ratios below compare each mechanism with itself at fixed temperature.

| Change | Bulk cutoff, 170 K | Trap, 300 K |
|---|---:|---:|
| Thickness halved | 1.975 | 0.998 |
| Bias from 1 to 10 V | 2.228 | 1.012 |

The bias ratio for the cutoff follows the width ratio, 2.226. The plateaus differ too. Above the trap step the capacitance is still 0.98 of $\varepsilon/W$, whereas above the bulk cutoff it is $\varepsilon/L$. For a uniform diode with fast dopants, and a discrete trap whose emission rate does not depend on the field, a step frequency that scales with $W$ therefore points to a series resistance. Scaling with $1/L$ as well, at $W\ll L$, identifies that resistance as the bulk. A fixed contact resistance would not give the second scaling.

## Where the formula fails, and the real case

The acceptors must exchange charge as the depletion edge moves. Their local relaxation rate is $c(p_1+p_\phi)$, with $c$ now the acceptor capture coefficient. At 170 K, cross-sections of $10^{-12}$, $10^{-14}$ and $10^{-16}$ cm² put the half-height at 0.998, 0.922 and 0.416 of $\omega_0$. In the last case the simple formula is no longer quantitative, because dopant kinetics and bulk transport are mixed. The geometric test weakens too: halving the thickness then raises the frequency by a factor of only 1.38, so a missing $1/L$ scaling does not by itself prove a deep trap.

The parameters are roughly those of aluminium-doped 4H-SiC, but the doped layer need not be 300 µm thick. It may instead be a thin layer on a heavily doped substrate. With a 10 µm layer, a negligible substrate resistance and all else fixed, the formula raises 143 kHz to about 4.3 MHz at 170 K. The step then moves to lower temperature at a given frequency, and dopant lag matters more: with the cross-section of $10^{-13}$ cm² the transport equations give 3.7 MHz, 14% below the formula. In the original diode at 170 K, a hole mass of $2m_e$ raises the frequency by a factor 2.8, and a 20% change in mobility along the current changes it by 20%. The acceptor energy enters exponentially: with $s\approx1$, raising it by 20 meV lowers the frequency by a factor of about $e^{20/14.65}=3.9$.

Other omissions are less severe here. The peak field, 0.28 MV/cm, is well below the rough breakdown scale of a few MV/cm. The tunnelling energy is 1.8 meV, small beside $kT$, and $p/N_v$ is $2.6\times10^{-6}$. The dopant spacing is about 31 orbit radii, which suggests weak hopping, though hopping conduction was not calculated. The peak field could lower an acceptor's emission barrier by 0.13 eV at the contact, where the acceptors are already ionized. Where half of them are ionized, the field is only about 0.014 MV/cm, but the same estimate still gives 0.03 eV, or about $2kT$. Including this lowering in the static Poisson equation changes $W$ by only about 0.5%. It can, however, change the emission rate noticeably, so it matters more when dopant exchange is slow.

## Computed values

```
INPUTS (round model parameters)
acceptors, donors: 1.0e+17, 1.0e+16 cm^-3
acceptor energy, degeneracy: 0.20 eV, 4
acceptor capture cross-section: 1.0e-13 cm2
relative permittivity, hole mass: 9.7, 1 m_e
mobility at 300 K, power m: 100 cm2/Vs, 2
thickness, area: 300 um, 1 mm2
barrier, reverse bias: 1.5 eV, 1.0 V
STEP AT 170 K, NO DEEP TRAP
kT: 14.65 meV
valence density of states: 1.07e+19 cm^-3
p1: 3.15e+12 cm^-3
bulk hole density: 2.826e+13 cm^-3
mobility: 311.4 cm2/Vs
band bending Vs, Veff: 2.3118, 2.2744 V
depletion width: 164.6 nm
bulk resistance: 2126 ohm
low C, formula and solver: 521.78, 521.78 pF
high C, formula and solver: 0.2863, 0.2863 pF
step frequency, formula and solver: 143.38, 141.37 kHz
loss at half step / step height: 0.4992
largest curve error / low C, fast dopant: 1.53e-04
C at 100 kHz, T in K : C in pF
  130: 0.65, 150: 30.37, 170: 347.74, 190: 505.82, 220: 521.86, 250: 523.15
ARRHENIUS READING AS A TRAP
T in K : step frequency in kHz
  130: 2.41, 145: 14.53, 160: 62.11, 175: 205.58, 190: 557.11
apparent energy, fit and formula: 0.1663, 0.1659 eV
sensitivity s: 0.9991
false capture cross-section: 3.99e-16 cm2
donors 1e+12 cm^-3: s = 0.500
  energy, fast-dopant fit and formula: 0.0581, 0.0560 eV
  energy with example cross-section: 0.07162 eV
DISCRIMINATION: frequency ratios
half thickness, RC and trap: 1.975, 0.998
bias 1 to 10 V, RC and trap: 2.228, 1.012
width ratio for bias 1 to 10 V: 2.226
control trap at 300 K: 0.5 eV, 1e-15 cm2, 5e+15 cm^-3
trap emission rate, loss peak: 1167.8, 2298.1 s^-1
peak omega/e, theory and solver: 1.980, 1.968
trap loss/step, theory and solver: 0.402, 0.412
trap upper plateau / (eps/W): 0.9824
NEGLECTED EFFECTS AND LIMITS
dopant cross-section in cm2 : step frequency / formula
  1e-12: 0.998, 1e-14: 0.922, 1e-16: 0.416
peak field, field lowering: 0.276 MV/cm, 0.128 eV
tunnelling energy E00: 1.788 meV
degeneracy p/Nv: 2.64e-06
dopant spacing / orbit radius: 30.62
thermionic leakage: 1.2e-38 A/cm2
step frequency ratio for hole mass 2 m_e: 2.812
step frequency change for 20% mobility change: 20 %
step frequency at 300 K: 17.14 MHz
```
